# The Pao–Sah current of a nanowire and its response to five changes

An n-channel transistor has an undoped cylindrical silicon body of radius $R$ = 5 nm, surrounded by an oxide and a gate. Its drain current is the Pao–Sah integral

$$I=\frac{\mu}{L}\int_0^{V_D}Q(V)\,dV. \tag{1}$$

Here $\mu$ is the electron mobility, $L$ the channel length, $V_D>0$ the drain voltage, $V$ the electron quasi-Fermi potential and $Q$ the magnitude of the mobile charge per unit length. All voltages are measured from the source.

**Question.** With what sign, and by how much, does $I$ respond in an off state and in an on state to each of these changes, made one at a time?

- (a) The gate voltage $V_G$ is raised.
- (b) The drain voltage is doubled.
- (c) The whole cross-section, oxide included, is enlarged.
- (d) The oxide is thinned.
- (e) The body is widened at fixed oxide thickness.

## Comments on the integral, for any cross-section

**At "drift plus diffusion": two currents, one gradient.** The channel runs along $z$ from the source at $0$ to the drain at $L$. Let $q>0$ be the elementary charge and $\phi_t=k_BT/q$. With energies counted from the source Fermi level, the midgap level is $-q\psi$ and the electron quasi-Fermi level is $-qV$. The electrons are taken as a Boltzmann gas at uniform temperature $T$, without confinement energies, so their density is

$$n=n_*e^{(\psi-V)/\phi_t},\qquad n_*=N_ce^{-E_g/2k_BT}, \tag{2}$$

where $E_g$ is the band gap and $N_c$ the effective density of conduction states. Transport is local, with constant $\mu$ and the Einstein diffusion coefficient $\mu\phi_t$. Since (2) gives $\phi_t\nabla n=n\nabla(\psi-V)$, the electrostatic potential cancels from the current density:

$$\mathbf J=-q\mu n\nabla\psi+q\mu\phi_t\nabla n=-q\mu n\nabla V. \tag{3}$$

**At "uniform over the cross-section": the premise concerns $V$.** Let $V$ depend on $z$ alone, while $\psi$ and $n$ may vary across the body. Then $dV/dz$ comes out of the area integral of (3), whatever the shape of the area. Counting $I$ positive from drain to source,

$$I=\mu Q\frac{dV}{dz},\qquad Q=q\int n\,dA. \tag{4}$$

In a steady state without generation, recombination or gate leakage, $I$ is the same at every $z$. With ideal contacts, $V(0)=0$ and $V(L)=V_D$, integration of (4) along the channel gives (1).

**At "$Q(V)$": a further premise makes this function known in advance.** We adopt the gradual-channel approximation, which drops $\partial^2\psi/\partial z^2$ from Poisson's equation, and take the cross-section to be the same at every $z$. Holes, dopants and fixed charges are left out. The gate encloses the oxide, and its Fermi level is assumed to lie at the silicon midgap at flat band, so that $\psi=V_G$ on it. In the body, of permittivity $\varepsilon$,

$$\varepsilon\nabla_\perp^2\psi=qn_*e^{(\psi-V)/\phi_t}. \tag{5}$$

Laplace's equation holds in the oxide, and $\psi$ and the normal displacement are continuous at the interface. The right side of (5) increases with $\psi$, so the maximum principle makes the solution unique.

Written for $\psi-V$, this problem contains the voltages in the single combination $V_G-V$. Hence $\partial Q/\partial V_G=-\partial Q/\partial V$, and differentiation of (1) gives

$$g_m=\frac{\partial I}{\partial V_G}=\frac{\mu}{L}(Q_s-Q_d),\qquad g_d=\frac{\partial I}{\partial V_D}=\frac{\mu}{L}Q_d. \tag{6}$$

The subscripts $s$ and $d$ mark the source and drain ends. The two end charges thus fix both conductances.

**At the missing diffusion term: it reappears in $g_m$.** By (3), the diffusion part of $I$ is $-\mu\phi_t\,dQ/dz$. Its mean over the channel length is $\mu\phi_t(Q_s-Q_d)/L=\phi_tg_m$. The length-averaged share of the current carried by diffusion is therefore

$$f=\frac{\phi_tg_m}{I}=\phi_t\frac{\partial\ln I}{\partial V_G}. \tag{7}$$

## Comments on the cylinder

**At the charge relation: the charge itself labels the solution.** Put $\rho=r/R$, with $r$ the distance from the axis, and consider for $x>0$ the profile

$$n=n_0\frac{x(1+x)}{(1+x-x\rho^2)^2},\qquad n_0=\frac{8\varepsilon\phi_t}{qR^2}. \tag{8}$$

Differentiation gives $\rho^{-1}\partial_\rho(\rho\,\partial_\rho\ln n)=8n/n_0$, which is (5) in cylindrical coordinates. Integration over the disc gives $Q=Q_0x$, with $Q_0=8\pi\varepsilon\phi_t$.

An oxide of thickness $t$ and permittivity $\varepsilon_{ox}$ has the capacitance per unit length $C=2\pi\varepsilon_{ox}/\ln(1+t/R)$, and Gauss's law gives $V_G=\psi(R)+Q/C$. Inserting the surface density $n(R)=n_0x(1+x)$ into (2) eliminates $\psi(R)$:

$$\frac{V_G-V_0-V}{\phi_t}=\ln x+\ln(1+x)+\kappa x,\qquad V_0=\phi_t\ln\frac{n_0}{n_*},\qquad \kappa=\frac{8\pi\varepsilon}{C}. \tag{9}$$

The right side increases monotonically from $-\infty$ to $\infty$. Each $V$ therefore has one root $x$, which rises with $V_G-V$. We call a state off when $V_G<V_0$ and on when $V_G>V_0$.

**At the integration: (9) need not be inverted.** At fixed gate voltage, $dV=-\phi_t[1/x+1/(1+x)+\kappa]\,dx$. With $I_0=\mu Q_0\phi_t/L$, equation (1) becomes

$$I=I_0\,\Delta G,\qquad \Delta G=G(x_s)-G(x_d),\qquad G(x)=2x-\ln(1+x)+\frac{\kappa x^2}{2}. \tag{10}$$

The integrand is $G'(x)=1+x/(1+x)+\kappa x$. By (6) and (7), its first term gives the diffusion share $f$. Its last term, which comes from the voltage across the oxide, defines an oxide share $w$:

$$f=\frac{x_s-x_d}{\Delta G},\qquad w=\frac{\kappa\,(x_s^2-x_d^2)}{2\,\Delta G}. \tag{11}$$

All three terms of $G'$ are positive, so $f>0$, $w>0$ and $f+w<1$. As $x_s\to0$, $f\to1$ and $w\to0$. As $x_s\to\infty$, $f\to0$ and $w\to1$.

**At the numbers: two reference states.** The temperature is 300 K. The compiled values for bulk silicon, applied here to the wire, are $E_g$ = 1.12 eV (Wing 2021) and a static dielectric constant of 11.7 (Ioffe Institute). The assumed model parameters are $N_c$ = 3 × 10¹⁹ cm⁻³, $\mu$ = 300 cm²/(V s), $L$ = 1000 nm, $t$ = 4 nm and an oxide dielectric constant of 4. The results below belong to this model, under the premises stated above.

These inputs give $\phi_t$ = 25.9 mV, $V_0$ = 0.515 V, $\kappa$ = 6.88 and $I_0$ = 5.22 × 10⁻⁸ A. At $V_D$ = 0.25 V, equations (9) to (11) yield:

| Quantity | Off state | On state |
|---|---|---|
| $V_G$ (V) | 0.2 | 0.7 |
| $x_s$ | 5.02 × 10⁻⁶ | 0.949 |
| $x_d$ | 3.17 × 10⁻¹⁰ | 0.0527 |
| $I$ (A) | 2.62 × 10⁻¹³ | 2.23 × 10⁻⁷ |
| Diffusion share $f$ | 1.00 | 0.210 |
| Oxide share $w$ | 1.73 × 10⁻⁵ | 0.724 |

Diffusion carries nearly all of the off current, while the oxide term supplies more than half of the on current.

## The five responses by reasoning

For a length $p$, define the sensitivity $S_p=\partial\ln I/\partial\ln p$ in the reference state. Holding it fixed over the change gives the prediction $I_{\rm new}/I\approx(p_{\rm new}/p)^{S_p}$. The factor $\mu/L$ cancels from every such ratio.

**At (a): the gate voltage rises by 20 mV.** Since $Q_s>Q_d$, equation (6) says that the current rises. Holding $f$ fixed in (7) predicts

$$I_{\rm new}/I\approx e^{f\Delta V_G/\phi_t}.$$

The off state responds with nearly the full Boltzmann factor, and the on state with an exponent reduced to the fraction 0.210 of it.

The sign of the prediction's error also follows. By (11), $1/f$ is the mean of the increasing function $G'$ over $[x_d,x_s]$. Both ends of this interval rise with $V_G$, so $f$ falls during the change, and the prediction is an upper bound.

**At (b): the drain voltage doubles.** The integral (1) gains a further interval with a positive integrand, so the current rises. The source charge stays the same, and $G(x_d)$ falls but remains positive. Therefore

$$\frac{\Delta I}{I}<\frac{G(x_d)}{\Delta G},$$

with the right side taken in the reference state. Equation (9) implies $x<e^{(V_G-V_0-V)/\phi_t}$, so the drain charge vanishes at least exponentially with $V_D$, and we take the bound as the prediction. For $x_s\to0$ it becomes $1/(e^{V_D/\phi_t}-1)$, which contains no dimension of the wire. The current thus saturates although $Q_d$ is positive at every finite drain voltage.

**At (c): all transverse lengths grow by the factor $\lambda$ = 1.2.** This case can be solved for any shape. Let $\psi(\mathbf r)$ solve (5) in the original section at the gate voltage $V_G+2\phi_t\ln\lambda$. Then $\psi(\mathbf r/\lambda)-2\phi_t\ln\lambda$ solves it in the enlarged section at the gate voltage $V_G$, because the Laplacian and the density both acquire the factor $\lambda^{-2}$. The area grows by $\lambda^2$, so the two solutions have the same $Q$. By (1),

$$I_{\rm new}(V_G)=I(V_G+2\phi_t\ln\lambda),\qquad S_\lambda=2f. \tag{12}$$

The enlargement acts as a gate step of 9.43 mV, so the current rises and the prediction is again an upper bound. The off current, with $S_\lambda$ = 2.00, follows the area. The on current, with $S_\lambda$ = 0.420, grows more slowly than the perimeter; $C$ depends on the ratio $t/R$ and has not changed.

**At (d): the oxide is thinned to 3 nm.** In (9), a small change $\delta(1/C)$ acts at each point of the channel like a gate step $-Q\,\delta(1/C)$. Using $\partial Q/\partial V_G=-\partial Q/\partial V$ in (1),

$$\delta I=-\frac{\mu}{L}\,\delta(1/C)\int_{Q_d}^{Q_s}Q\,dQ=-\frac{\mu}{2L}(Q_s^2-Q_d^2)\,\delta(1/C).$$

Comparison with (11) gives $\partial\ln I/\partial\ln C=w$. The formula for $C$ then gives

$$S_t=-ws,\qquad s=-\frac{\partial\ln C}{\partial\ln t}=\frac{t}{(R+t)\ln(1+t/R)}. \tag{13}$$

The inequality $\ln(1+u)>u/(1+u)$ for $u>0$ places $s$ between 0 and 1; here $s$ = 0.756. A thinner oxide therefore raises the current, but more slowly than $1/t$. The sensitivity is −0.547 in the on state and −1.31 × 10⁻⁵ in the off state, where the small charge puts little voltage across the oxide.

**At (e): the radius grows to 6.0 nm at fixed $t$.** This change is the enlargement (c) followed by a thinning of the oxide from $\lambda t$ back to $t$. The sensitivities combine as

$$S_R=S_\lambda-S_t=2f+ws. \tag{14}$$

Both terms are positive, and $f+w<1$ with $s<1$ gives $0<S_R<2$. The current rises, but more slowly than the area. The off state nearly reaches that limit, with $S_R$ = 2.00. The on state has $S_R$ = 0.968, of which 0.420 comes from the fall of $V_0$ and 0.547 from the rise of $C$.

## The five responses by calculation

For each change we recompute $V_0$ and $\kappa$, solve (9) at $V=0$ and at the drain voltage, and evaluate (10). The entries are $100\,\Delta I/I$, the change in percent.

| Change | Off, predicted | Off, calculated | On, predicted | On, calculated |
|---|---|---|---|---|
| (a) Gate voltage raised | 117 | 117 | 17.7 | 16.8 |
| (b) Drain voltage doubled | 0.00631 | 0.00631 | 1.49 | 1.49 |
| (c) Section enlarged | 44.0 | 44.0 | 7.97 | 7.79 |
| (d) Oxide thinned | 3.76 × 10⁻⁴ | 3.46 × 10⁻⁴ | 17.1 | 17.4 |
| (e) Body widened | 44.0 | 44.0 | 19.3 | 19.4 |

**At the comparison.** Every calculated change is positive, as predicted, and each prediction lies within a tenth of the calculated change. The on-state results for (a) and (c) fall below their predictions, as the decrease of $f$ requires.

**At the on/off ratio: the three geometric changes differ in sign.** The reference ratio of on current to off current is 8.48 × 10⁵. Thinning the oxide multiplies it by 1.17, because that change acts through $w$, which is larger in the on state. Enlarging the section multiplies it by 0.749, because that change acts through $f$, which is larger in the off state. Widening the body contains both effects and multiplies the ratio by 0.829, a net loss.

**At a compensating gate shift.** Raising the flat-band voltage by $2\phi_t\ln\lambda$ is equivalent to lowering $V_G$ by that amount, so by (12) it undoes change (c) at every bias. The widened wire of (e) is the enlargement of a wire with the original radius and an oxide of thickness $t/\lambda$ = 3.33 nm. After the same flat-band shift it therefore carries the current of that thinner-oxide wire: its on current exceeds the reference by 10.6 percent, and its off current by 2.26 × 10⁻⁴ percent.